# Proton tunnelling and the Curie temperature in the mean-field transverse-field Ising model: test program

```python
"""Mean-field transverse-field Ising model of proton order in hydrogen bonds.

Result under test: with H = -Gamma sum sx - (1/2) sum J_ij sz sz - h sum sz,
J0 = sum_j J_ij and t = kB*T, mean-field order exists only for Gamma < J0 and
ends at the Curie point given by tanh(Gamma/t_c) = Gamma/J0.
Gamma: half the tunnel splitting; sx, sz: Pauli matrices; h: dipole times field.
Model tests use J0 = 1; the worked example uses eV, angstrom and kelvin.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import entr, gammaln, logsumexp

KB = const.k / const.e  # eV/K


# ---------- derived formulas ----------
def curie_formula(gamma, j0):
    return gamma / np.arctanh(gamma / j0)


def order_formula(gamma, j0, t):
    """Return (mx, mz) from the Weiss equation for the spin length."""
    if np.tanh(gamma / t) <= gamma / j0:
        return np.tanh(gamma / t), 0.0
    length = brentq(lambda s: np.tanh(j0 * s / t) - s, gamma / j0, 1.0)
    return gamma / j0, np.sqrt(max(length**2 - (gamma / j0)**2, 0.0))


def free_energy_formula(gamma, j0, t):
    mz = order_formula(gamma, j0, t)[1]
    w = np.hypot(gamma, j0 * mz)
    return 0.5 * j0 * mz**2 - t * np.logaddexp(w / t, -w / t)


def response_formula(gamma, j0, t):
    return 1.0 / (gamma / np.tanh(gamma / t) - j0)


# ---------- independent calculations ----------
def thermal_spin(gamma, field, t):
    """Thermal averages (sx, sz) of one spin by diagonalization."""
    energy, u = np.linalg.eigh(np.array([[-field, -gamma], [-gamma, field]]))
    p = np.exp(-(energy - energy[0]) / t)
    p /= p.sum()
    return p @ (2 * u[0] * u[1]), p @ (u[0]**2 - u[1]**2)


def instability(gamma, j0, t):
    """J0 times the numerical one-spin response, minus one."""
    d = 1e-4 * j0
    slope = (thermal_spin(gamma, d, t)[1] - thermal_spin(gamma, -d, t)[1]) / (2 * d)
    return j0 * slope - 1.0


def curie_numeric(gamma, j0):
    return brentq(lambda t: instability(gamma, j0, t), 0.05 * j0, 1.1 * j0)


def minimize_product_state(gamma, j0, t):
    """Minimize energy minus t times entropy over all uniform product states."""
    def free_energy(v):
        r = np.tanh(v[0])
        entropy = entr((1 + r) / 2) + entr((1 - r) / 2)
        return (-gamma * r * np.cos(v[1])
                - 0.5 * j0 * (r * np.sin(v[1]))**2 - t * entropy)
    best = minimize(free_energy, [1.0, 0.7], method="Nelder-Mead",
                    options=dict(xatol=1e-8, fatol=1e-15, maxiter=4000, maxfev=8000))
    r = np.tanh(best.x[0])
    return r * np.cos(best.x[1]), abs(r * np.sin(best.x[1])), best.fun


def infinite_range_free_energy(n, gamma, j0, t):
    """Exact free energy per spin for J_ij = J0/n, all total-spin sectors."""
    logs = []
    for s in range(n // 2 + 1):
        k = n // 2 - s
        log_mult = (gammaln(n + 1) - gammaln(k + 1) - gammaln(n - k + 1)
                    + np.log((2 * s + 1) / (n // 2 + s + 1)))
        if s == 0:
            energy = np.array([0.0])
        else:
            m = np.arange(-s, s + 1)
            off = -gamma * np.sqrt(s * (s + 1) - m[:-1] * (m[:-1] + 1.0))
            energy = eigh_tridiagonal(-2 * j0 * m**2 / n, off, eigvals_only=True,
                                      lapack_driver="sterf")
        logs.append(log_mult + logsumexp(-energy / t))
    return -t * logsumexp(logs) / n


def extrapolated_free_energy(gamma, j0, t, n=80):
    """Remove the finite-size term proportional to 1/n."""
    return (2 * infinite_range_free_energy(2 * n, gamma, j0, t)
            - infinite_range_free_energy(n, gamma, j0, t))


def order_in_field(gamma, j0, h, t):
    return brentq(lambda m: thermal_spin(gamma, j0 * m + h, t)[1] - m,
                  0.0, 1.0, xtol=1e-15)


def static_response(energy, operator, t):
    """Isothermal response of an operator whose thermal mean is zero."""
    p = np.exp(-(energy - energy[0]) / t)
    p /= p.sum()
    gap = energy[None, :] - energy[:, None]
    close = np.abs(gap) < 1e-7 * t
    kernel = np.where(close, p[:, None] / t,
                      (p[:, None] - p[None, :]) / np.where(close, 1.0, gap))
    return np.sum(operator**2 * kernel)


CUBE_BONDS = [(i, i ^ b) for i in range(8) for b in (1, 2, 4) if i < i ^ b]


def cube(gamma, j):
    """Levels and total-sz matrix of eight spins at the corners of a cube."""
    states = np.arange(256)
    spins = 1 - 2 * ((states[:, None] >> np.arange(8)) & 1)
    pairs = sum(spins[:, a] * spins[:, b] for a, b in CUBE_BONDS)
    ham = np.diag(-j * pairs.astype(float))
    for k in range(8):
        ham[states, states ^ (1 << k)] -= gamma
    energy, u = np.linalg.eigh(ham)
    return energy, u.T @ (spins.sum(axis=1)[:, None] * u)


def cluster_curie(gamma, j0):
    """Cube embedded in a mean field: three inner and three outer neighbours."""
    energy, total = cube(gamma, j0 / 6)
    return brentq(lambda t: j0 / 2 * static_response(energy, total, t) / 8 - 1,
                  0.02 * j0, 1.1 * j0)


def cluster_critical_gamma():
    def condition(g):
        energy, total = cube(g, 1 / 6)
        return 0.5 * static_response(energy, total, 0.02) / 8 - 1
    return brentq(condition, 0.6, 1.1, xtol=1e-6)


def well_levels(mass, half_sep, barrier):
    """Double-well levels (eV) and position matrix (angstrom), sinc grid."""
    c = const.hbar**2 / (2 * mass) / const.e * 1e20
    x = np.linspace(-0.6, 0.6, 101)
    step = x[1] - x[0]
    diff = np.subtract.outer(np.arange(101), np.arange(101))
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, np.pi**2 / 3,
                       2.0 * np.where(diff % 2 == 0, 1, -1) / safe**2)
    ham = c / step**2 * kinetic + np.diag(barrier * ((x / half_sep)**2 - 1)**2)
    energy, u = np.linalg.eigh(ham)
    u = u[:, :12]
    return energy[:12], u.T @ (x[:, None] * u)


def tunnelling(mass, half_sep, barrier):
    energy = well_levels(mass, half_sep, barrier)[0]
    return (energy[1] - energy[0]) / 2


def many_level_curie(mass, half_sep, barrier, j0):
    energy, position = well_levels(mass, half_sep, barrier)
    q = position / abs(position[0, 1])
    return brentq(lambda t: j0 * static_response(energy, q, t) - 1,
                  0.02 * j0, 1.5 * j0)


# ---------- tests of the model, J0 = 1 ----------
for g, t in [(0.3, 0.5), (0.8, 0.3), (0.8, 0.9), (0.6, 0.1), (1.3, 0.2)]:
    mx, mz, f = minimize_product_state(g, 1.0, t)
    assert np.allclose((mx, mz), order_formula(g, 1.0, t), atol=1e-5)
    assert abs(f - free_energy_formula(g, 1.0, t)) < 1e-9
assert abs(minimize_product_state(0.6, 1.0, 0.1)[1]**2 - (1 - 0.6**2)) < 1e-5

for g in (0.1, 0.5, 0.9, 0.999):
    assert abs(curie_numeric(g, 1.0) / curie_formula(g, 1.0) - 1) < 1e-5
assert instability(0.99, 1.0, 0.01) > 0
assert max(instability(1.01, 1.0, t) for t in np.linspace(0.01, 2, 60)) < 0
assert abs(curie_numeric(0.1, 1.0) - (1 - 0.1**2 / 3)) < 2e-5
assert abs(curie_numeric(0.999, 1.0) * np.log(2 / 0.001) / (2 * 0.999) - 1) < 1e-3

# The exact infinite-range model must approach the mean-field result;
# the derivative with respect to J0 gives the mean square order.
range_error = 0.0
for g, t in [(0.6, 0.4), (0.6, 1.6), (1.6, 0.3)]:
    error = abs(extrapolated_free_energy(g, 1.0, t) - free_energy_formula(g, 1.0, t))
    range_error = max(range_error, error)
    square = -(extrapolated_free_energy(g, 1.01, t)
               - extrapolated_free_energy(g, 0.99, t)) / 0.01
    assert error < 1e-3
    assert abs(square - order_formula(g, 1.0, t)[1]**2) < 5e-3

# Uniform order is the best product state: largest coupling eigenvalue is J0.
rng = np.random.default_rng(3)
weights = rng.random(9)
ring = np.array([[0 if a == b else weights[min((a - b) % 9, (b - a) % 9)]
                  for b in range(9)] for a in range(9)])
assert abs(np.linalg.eigvalsh(ring)[-1] - ring[0].sum()) < 1e-10

# Mean-field free energy lies above the exact one for a short-range system.
for g, t in [(0.5, 0.3), (0.9, 0.5), (1.4, 0.8)]:
    levels = cube(g, 1 / 3)[0]
    exact = -t * logsumexp(-levels / t) / 8
    assert exact < free_energy_formula(g, 1.0, t)
levels, total_sz = cube(0.7, 0.0)
assert abs(static_response(levels, total_sz, 0.4) / 8 - np.tanh(0.7 / 0.4) / 0.7) < 1e-6

g = 0.8
tc = curie_formula(g, 1.0)
assert abs(order_in_field(g, 1.0, 1e-5, 1.3 * tc) / 1e-5
           / response_formula(g, 1.0, 1.3 * tc) - 1) < 1e-5
near = order_in_field(g, 1.0, 1e-7, 1.001 * tc) / 1e-7 * 0.001 * tc
assert abs(near / (tc**2 / (1 - g**2)) - 1) < 5e-3

# ---------- worked example ----------
HALF_SEP, BARRIER, J0 = 0.20, 0.58, 0.020   # angstrom, eV, eV
DIPOLE, VOLUME = 0.15, 50.0                 # e*angstrom, angstrom^3 per bond
MASSES = {"H": const.m_p, "D": const.physical_constants["deuteron mass"][0]}

# Independent finite-difference check of both tunnel splittings.
for mass in MASSES.values():
    c = const.hbar**2 / (2 * mass) / const.e * 1e20
    x = np.linspace(-0.6, 0.6, 3001)
    step = x[1] - x[0]
    low = eigh_tridiagonal(2 * c / step**2 + BARRIER * ((x / HALF_SEP)**2 - 1)**2,
                           np.full(3000, -c / step**2), eigvals_only=True,
                           select="i", select_range=(0, 1))
    assert abs((low[1] - low[0]) / 2 / tunnelling(mass, HALF_SEP, BARRIER) - 1) < 2e-3

print(f"half-separation of proton sites    {HALF_SEP:.2f} angstrom")
print(f"effective barrier                  {BARRIER:.2f} eV")
print(f"total coupling J0 = critical Gamma {J0:.4f} eV")
print(f"critical tunnel splitting 2*J0     {2 * J0:.4f} eV")
print(f"dipole per bond                    {DIPOLE:.2f} e*angstrom")
print(f"volume per bond                    {VOLUME:.0f} angstrom^3")
print(f"Curie temperature without tunnelling {J0 / KB:.1f} K")

gammas, curies = {}, {}
for name, mass in MASSES.items():
    energy, position = well_levels(mass, HALF_SEP, BARRIER)
    gamma = (energy[1] - energy[0]) / 2
    t_curie = curie_formula(gamma, J0)
    t_many = many_level_curie(mass, HALF_SEP, BARRIER, J0)
    t_cluster = cluster_curie(gamma, J0)
    assert abs(t_many / t_curie - 1) < 0.1
    assert t_cluster < t_curie
    gammas[name], curies[name] = gamma, t_curie
    print(f"{name}: lowest level above well bottom  {energy[0]:.4f} eV")
    print(f"{name}: third level above the second    {energy[2] - energy[1]:.4f} eV")
    print(f"{name}: position matrix element x01     {abs(position[0, 1]):.4f} angstrom")
    print(f"{name}: Gamma                           {gamma:.5f} eV")
    print(f"{name}: Gamma/J0                        {gamma / J0:.4f} (no unit)")
    print(f"{name}: kB*Tc                           {t_curie:.5f} eV")
    print(f"{name}: Curie temperature               {t_curie / KB:.1f} K")
    print(f"{name}: Tc with 12 well levels          {t_many / KB:.1f} K")
    print(f"{name}: Tc with 8-site cluster          {t_cluster / KB:.1f} K")

gamma_h, tc_h = gammas["H"], curies["H"]
p_full = DIPOLE / VOLUME * const.e * 1e20 * 100   # microcoulomb per cm^2
print(f"polarization at full order         {p_full:.2f} uC/cm2")
for name in MASSES:
    m_zero = np.sqrt(1 - (gammas[name] / J0)**2)
    print(f"{name}: order mz at 0 K                 {m_zero:.4f} (no unit)")
    print(f"{name}: polarization at 0 K             {p_full * m_zero:.2f} uC/cm2")
for fraction in (0.5, 0.8, 0.95):
    mz = order_formula(gamma_h, J0, fraction * tc_h)[1]
    print(f"H: polarization at {fraction:.2f} Tc         {p_full * mz:.2f} uC/cm2")

strength = DIPOLE**2 / VOLUME * const.e / const.epsilon_0 * 1e10   # eV
curie_constant = strength * tc_h**2 / (J0**2 - gamma_h**2) / KB
print(f"dipole energy mu^2/(eps0*volume)   {strength:.4f} eV")
print(f"H: Curie constant                  {curie_constant:.0f} K")
for label, temp in (("Tc + 10 K", tc_h / KB + 10), ("300 K", 300.0)):
    chi = strength * response_formula(gamma_h, J0, KB * temp)
    print(f"H: susceptibility at {label:9s}     {chi:.2f} (no unit)")

field = 0.01                                      # MV/cm
bias = DIPOLE * field * 1e-2                      # eV
m_bias = order_in_field(gamma_h, J0, bias, tc_h)
print(f"applied field                      {field:.2f} MV/cm")
print(f"dipole energy in that field        {bias:.2e} eV")
print(f"H: polarization at Tc in that field {p_full * m_bias:.2f} uC/cm2")

a_critical = brentq(lambda a: tunnelling(const.m_p, a, BARRIER)
                    - J0 * (a / HALF_SEP)**2, 0.18, HALF_SEP)
print(f"H: half-separation where order ends {a_critical:.4f} angstrom")
a_long = HALF_SEP + 0.01
j_long = J0 * (a_long / HALF_SEP)**2
g_long = tunnelling(MASSES["D"], a_long, BARRIER)
print(f"D: lengthened half-separation      {a_long:.2f} angstrom")
print(f"D: J0 after lengthening            {j_long:.5f} eV")
print(f"D: Tc after lengthening            {curie_formula(g_long, j_long) / KB:.1f} K")
print(f"H: Tc with Gamma 10 percent lower  {curie_formula(0.9 * gamma_h, J0) / KB:.1f} K")
g_cluster = cluster_critical_gamma()
assert g_cluster < 1
print(f"critical Gamma/J0, 8-site cluster  {g_cluster:.4f} (no unit)")
print(f"infinite-range test, largest error {range_error:.1e} J0")
print("finished without a failed check")
```

Running it gives:

```
half-separation of proton sites    0.20 angstrom
effective barrier                  0.58 eV
total coupling J0 = critical Gamma 0.0200 eV
critical tunnel splitting 2*J0     0.0400 eV
dipole per bond                    0.15 e*angstrom
volume per bond                    50 angstrom^3
Curie temperature without tunnelling 232.1 K
H: lowest level above well bottom  0.2978 eV
H: third level above the second    0.4011 eV
H: position matrix element x01     0.1688 angstrom
H: Gamma                           0.01688 eV
H: Gamma/J0                        0.8442 (no unit)
H: kB*Tc                           0.01366 eV
H: Curie temperature               158.6 K
H: Tc with 12 well levels          160.3 K
H: Tc with 8-site cluster          129.4 K
D: lowest level above well bottom  0.2276 eV
D: third level above the second    0.3330 eV
D: position matrix element x01     0.1802 angstrom
D: Gamma                           0.00255 eV
D: Gamma/J0                        0.1275 (no unit)
D: kB*Tc                           0.01989 eV
D: Curie temperature               230.8 K
D: Tc with 12 well levels          232.7 K
D: Tc with 8-site cluster          210.9 K
polarization at full order         4.81 uC/cm2
H: order mz at 0 K                 0.5361 (no unit)
H: polarization at 0 K             2.58 uC/cm2
D: order mz at 0 K                 0.9918 (no unit)
D: polarization at 0 K             4.77 uC/cm2
H: polarization at 0.50 Tc         2.52 uC/cm2
H: polarization at 0.80 Tc         1.96 uC/cm2
H: polarization at 0.95 Tc         1.07 uC/cm2
dipole energy mu^2/(eps0*volume)   0.0814 eV
H: Curie constant                  1535 K
H: susceptibility at Tc + 10 K     149.31 (no unit)
H: susceptibility at 300 K         8.64 (no unit)
applied field                      0.01 MV/cm
dipole energy in that field        1.50e-05 eV
H: polarization at Tc in that field 0.59 uC/cm2
H: half-separation where order ends 0.1948 angstrom
D: lengthened half-separation      0.21 angstrom
D: J0 after lengthening            0.02205 eV
D: Tc after lengthening            255.3 K
H: Tc with Gamma 10 percent lower  177.1 K
critical Gamma/J0, 8-site cluster  0.9458 (no unit)
infinite-range test, largest error 6.3e-05 J0
finished without a failed check
```
